**First-order diffraction angle of a line grating at normal incidence**

The program examines the relation sin θ₁ = λ/d, where θ₁ is the angle between the direct and first-order beams, d is the grating pitch and λ = hc/E is the wavelength for photon energy E. It asserts that the wavelength agrees with a tabulated energy conversion and that exact distances from two neighbouring lines reproduce the path difference d sin θ. It then adds waves from 200 lines, searches for the brightest direction in a range that excludes the direct beam, and asserts agreement with the formula to one part in ten thousand for two line widths. A further case with λ = d/2 asserts that the peak follows the sine law and differs from the small-angle estimate. For 17 keV and a 30 nm pitch, the output gives a first-order angle of 2.4311 mrad and a spot 12.16 mm from the direct beam at a distance of 5.0 m. The wave sums peak at 2.4310 mrad for 15 nm lines and 2.4311 mrad for 10 nm lines. In the large-angle case the peak lies at 30.000 degrees, while the small-angle estimate gives 28.648 degrees.

## Numerical check

```python
"""First-order diffraction angle of a line grating at normal incidence.

Result under test: sin(theta_1) = wavelength / pitch, wavelength = h c / E.
theta_1 : angle between the direct beam and the first-order beam
pitch   : distance between neighbouring lines of the grating
E       : photon energy
The formula is compared with a direct sum of waves from many lines,
using exact distances from the grating to a distant flat detector.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

photon_energy_eV = 17.0e3
pitch = 30.0e-9              # m
detector_distance = 5.0      # m
line_count = 200


def intensity(angles, wavelength, line_width):
    """Normalized intensity from a sum over points on all the lines."""
    angles = np.atleast_1d(angles)
    centres = (np.arange(line_count) - (line_count - 1) / 2) * pitch
    offsets = ((np.arange(8) + 0.5) / 8 - 0.5) * line_width
    source = (centres[:, None] + offsets[None, :]).ravel()
    x = detector_distance * np.tan(angles)[:, None]
    r_centre = np.hypot(x, detector_distance)
    r_source = np.hypot(x - source, detector_distance)
    # Exact r_source - r_centre, written to avoid loss of digits.
    extra_path = (source**2 - 2 * x * source) / (r_source + r_centre)
    wave = np.exp(2j * np.pi * extra_path / wavelength)
    return np.abs(wave.mean(axis=1))**2


def brightest_angle(wavelength, line_width, low, high):
    """Search a wide angular range, then refine the brightest point."""
    grid = np.linspace(low, high, 1800)
    best = grid[np.argmax(intensity(grid, wavelength, line_width))]
    step = grid[1] - grid[0]
    found = minimize_scalar(
        lambda a: -intensity(a, wavelength, line_width)[0],
        bounds=(best - step, best + step), method="bounded",
        options={"xatol": 1e-11})
    return found.x


# Wavelength, checked against the tabulated energy conversion.
energy_J = photon_energy_eV * constants.e
wavelength = constants.h * constants.c / energy_J
inverse_metre_per_eV = constants.physical_constants[
    "electron volt-inverse meter relationship"][0]
assert np.isclose(wavelength * photon_energy_eV * inverse_metre_per_eV,
                  1.0, rtol=1e-8)

# Path difference of neighbouring lines from exact distances.
test_angle = 0.5
x_test = detector_distance * np.tan(test_angle)
path_difference = (np.hypot(x_test + pitch / 2, detector_distance)
                   - np.hypot(x_test - pitch / 2, detector_distance))
# Tolerance: rounding of metre-sized distances against a nanometre result.
assert np.isclose(path_difference, pitch * np.sin(test_angle),
                  rtol=1e-6, atol=0)

# First-order angle and its small-angle estimate.
ratio = wavelength / pitch
theta = np.arcsin(ratio)
small_angle_error = theta - ratio
assert np.isclose(small_angle_error, ratio**3 / 6, rtol=1e-3, atol=0)
assert abs(theta * 1e3 - 2.4) < 0.05

# Peak from the wave sum, for two line widths.
# Tolerance: a finite grating has a slightly shifted maximum.
peak_wide = brightest_angle(wavelength, 15e-9, 0.5e-3, 4.0e-3)
peak_narrow = brightest_angle(wavelength, 10e-9, 0.5e-3, 4.0e-3)
for peak in (peak_wide, peak_narrow):
    assert np.isclose(peak, theta, rtol=1e-4, atol=0)

# Large-angle case, where sine law and small-angle estimate differ.
long_wavelength = pitch / 2
peak_large = brightest_angle(long_wavelength, 15e-9, 0.25, 0.8)
theta_large = np.arcsin(long_wavelength / pitch)
estimate_large = long_wavelength / pitch
assert np.isclose(peak_large, theta_large, rtol=1e-4, atol=0)
assert abs(peak_large - estimate_large) > 0.01

spot = detector_distance * np.tan(theta)

print(f"Photon energy: {photon_energy_eV / 1e3:.1f} keV")
print(f"Grating pitch: {pitch * 1e9:.1f} nm")
print(f"Detector distance: {detector_distance:.1f} m")
print(f"Planck constant h: {constants.h:.6e} J s")
print(f"Speed of light c: {constants.c:.6e} m/s")
print(f"Photon energy in joules: {energy_J:.5e} J")
print(f"Wavelength: {wavelength * 1e9:.5f} nm")
print(f"Wavelength / pitch: {ratio:.4e} (no unit)")
print(f"First-order angle: {theta * 1e3:.4f} mrad")
print(f"First-order angle: {np.degrees(theta):.4f} degrees")
print(f"Small-angle estimate too small by: {small_angle_error * 1e9:.2f} nrad")
print(f"Spot distance from direct beam: {spot * 1e3:.2f} mm")
print(f"Lines in wave sum: {line_count} (count)")
print(f"Wave-sum peak, 15 nm lines: {peak_wide * 1e3:.4f} mrad")
print(f"Wave-sum peak, 10 nm lines: {peak_narrow * 1e3:.4f} mrad")
print(f"Large-angle test wavelength: {long_wavelength * 1e9:.1f} nm")
print(f"Large-angle wave-sum peak: {np.degrees(peak_large):.3f} degrees")
print(f"Large-angle sine law: {np.degrees(theta_large):.3f} degrees")
print(f"Large-angle simple estimate: {np.degrees(estimate_large):.3f} degrees")
print("verified")
```

Running it gives:

```
Photon energy: 17.0 keV
Grating pitch: 30.0 nm
Detector distance: 5.0 m
Planck constant h: 6.626070e-34 J s
Speed of light c: 2.997925e+08 m/s
Photon energy in joules: 2.72370e-15 J
Wavelength: 0.07293 nm
Wavelength / pitch: 2.4311e-03 (no unit)
First-order angle: 2.4311 mrad
First-order angle: 0.1393 degrees
Small-angle estimate too small by: 2.39 nrad
Spot distance from direct beam: 12.16 mm
Lines in wave sum: 200 (count)
Wave-sum peak, 15 nm lines: 2.4310 mrad
Wave-sum peak, 10 nm lines: 2.4311 mrad
Large-angle test wavelength: 15.0 nm
Large-angle wave-sum peak: 30.000 degrees
Large-angle sine law: 30.000 degrees
Large-angle simple estimate: 28.648 degrees
verified
```
